# Love Waves in a Porous Film on a Stiff Substrate: test program

```python
"""Love waves in a slow film on a faster half-space.

Result under test: mu1*beta*tan(beta*h) = mu2*q, where
beta^2 = omega^2/c1^2 - k^2 and q^2 = k^2 - omega^2/c2^2.
h: film thickness; mu, rho: shear modulus and density (1 film, 2 substrate);
c = sqrt(mu/rho): shear speed; omega: angular frequency; k: wavenumber.
The fundamental mode exists at every omega > 0; mode n needs V > n*pi,
with V = omega*h*sqrt(1/c1^2 - 1/c2^2).
The independent road is a Ritz finite-element solution of
(mu U')' + rho omega^2 U = k^2 mu U, with no use of the relation above.
All internal quantities are in SI units.
"""
import cmath
import math
import numpy as np
from scipy.constants import giga, mega, micro, nano, pi
from scipy.linalg import eigh
from scipy.optimize import brentq

# Rough typical values: porous organosilicate film on (001) silicon
h = 500 * nano
young_film = 5 * giga
poisson_film = 0.25
rho1 = 1200.0
mu1 = young_film / (2 * (1 + poisson_film))
rho2 = 2330.0
mu2 = 80 * giga             # C44, exact modulus for [100] propagation
mu2_110 = 51 * giga         # (C11 - C12)/2, in-plane modulus for [110]
wafer = 775 * micro
pore = 2 * nano
film_stress = 50 * mega
film_quality = 100.0

c1, c2 = math.sqrt(mu1 / rho1), math.sqrt(mu2 / rho2)
contrast = math.sqrt(1 / c1**2 - 1 / c2**2)
# A material is (density, modulus for x-gradients, modulus for z-gradients)
film = (rho1, mu1, mu1)
silicon = (rho2, mu2, mu2)
silicon_110 = (rho2, mu2_110, mu2)


def love_modes(omega):
    """Roots of the derived relation: list of (k, q, beta*h), mode 0 first."""
    V = omega * h * contrast
    found = []
    for n in range(math.ceil(V / pi)):
        def mismatch(y):
            x = math.sqrt(max(V * V - y * y, 0.0))
            return (-1)**n * (mu1 / mu2 * x * math.sin(x) - y * math.cos(x))
        low = math.sqrt(max(V * V - (n * pi + pi / 2)**2, 0.0))
        high = math.sqrt(V * V - (n * pi)**2)
        y = brentq(mismatch, low, high, xtol=1e-18, rtol=1e-14)
        k = math.sqrt((omega / c2)**2 + (y / h)**2)
        found.append((k, y / h, math.sqrt(V * V - y * y)))
    return found


def extended_k(omega, top, base, thickness=None):
    """Fundamental k with direction-dependent moduli or a finite free wafer."""
    (rt, tx, tz), (rb, bx, bz) = top, base

    def mismatch(k):
        b = math.sqrt(max((rt * omega**2 - tx * k * k) / tz, 0.0))
        q = math.sqrt(max((bx * k * k - rb * omega**2) / bz, 0.0))
        pull = bz * q * (math.tanh(q * thickness) if thickness else 1.0)
        return (tz * b * math.sin(b * h) - pull * math.cos(b * h)) * h / bz
    low_sq = max(omega**2 * rb / bx,
                 (rt * omega**2 - tz * (pi / (2 * h))**2) / tx)
    return brentq(mismatch, math.sqrt(low_sq), omega * math.sqrt(rt / tx),
                  xtol=1e-9, rtol=1e-14)


def ritz_modes(omega, top=film, base=silicon, depth=8000.0,
               clamped_top=False, free_bottom=False, n_film=200):
    """Guided k values from finite elements; depth is in units of h."""
    n_base = 400
    growth = 8.0
    for _ in range(60):     # first substrate element about as long as film's
        growth = math.log(1 + depth * growth * n_film / n_base)
    s = np.arange(1, n_base + 1) / n_base
    z = np.concatenate([np.linspace(0, 1, n_film + 1),
                        1 + depth * np.expm1(growth * s) / np.expm1(growth)])
    size = len(z)
    A, B = np.zeros((size, size)), np.zeros((size, size))
    unit = base[2]
    stiffness = np.array([[1.0, -1.0], [-1.0, 1.0]])
    overlap = np.array([[2.0, 1.0], [1.0, 2.0]]) / 6
    for e in range(size - 1):
        rho, mx, mz = top if e < n_film else base
        L = z[e + 1] - z[e]
        part = slice(e, e + 2)
        A[part, part] += (rho * (omega * h)**2 / unit * L * overlap
                          - mz / unit / L * stiffness)
        B[part, part] += mx / unit * L * overlap
    keep = slice(1 if clamped_top else 0, size if free_bottom else size - 1)
    A, B = A[keep, keep], B[keep, keep]
    scale = 1 / np.sqrt(np.diag(B))
    A, B = A * np.outer(scale, scale), B * np.outer(scale, scale)
    k_sq = eigh(A, B, eigvals_only=True)[::-1]
    edge = (omega * h)**2 * base[0] / base[1]
    return np.sqrt(k_sq[k_sq > edge]) / h


# Speeds, decay constants and mode counts against finite elements
frequencies = np.array([0.1, 0.3, 1.0, 2.0, 3.0]) * giga
table, ritz_speeds, worst_speed, worst_decay = [], [], 0.0, 0.0
for f in frequencies:
    omega = 2 * pi * f
    modes, numeric = love_modes(omega), ritz_modes(omega)
    assert len(modes) == len(numeric)
    for (k, q, x), k_num in zip(modes, numeric):
        q_num = math.sqrt(k_num**2 - (omega / c2)**2)
        worst_speed = max(worst_speed, abs(k / k_num - 1))
        worst_decay = max(worst_decay, abs(q_num / q - 1))
    table.append(modes)
    ritz_speeds.append(omega / numeric[0])
assert worst_speed < 5e-4       # linear-element discretization error
assert worst_decay < 1e-2       # q^2 is a small difference of two squares
assert np.all(np.diff(ritz_speeds) < 0)
assert c1 < ritz_speeds[-1] and ritz_speeds[0] < c2

# The difference left must be discretization: quadratic in element length
omega = 2 * pi * 2 * giga
k_mode1 = love_modes(omega)[1][0]
coarse, fine = [k_mode1 / ritz_modes(omega, n_film=n)[1] - 1
                for n in (100, 200)]
assert 3 < coarse / fine < 5

# Higher-mode cutoffs: mode count changes across each predicted frequency
cutoffs = [n / (2 * h * contrast) for n in (1, 2)]
for n, f_cut in enumerate(cutoffs, start=1):
    assert len(ritz_modes(2 * pi * 0.97 * f_cut, depth=1000.0)) == n
    assert len(ritz_modes(2 * pi * 1.03 * f_cut, depth=1000.0)) == n + 1

# A fast film guides nothing; a clamped top gives the lowest mode a cutoff
fast_film_count = len(ritz_modes(2 * pi * giga, top=silicon, base=film,
                                 depth=1000.0))
assert fast_film_count == 0
clamped_cutoff = 1 / (4 * h * contrast)
for factor, expected in ((0.9, 0), (1.15, 1)):
    clamped = ritz_modes(2 * pi * factor * clamped_cutoff, depth=1000.0,
                         clamped_top=True)
    assert len(clamped) == expected


# Low-frequency law for q: its relative error must vanish as omega^2
def low_q(omega):
    return h * omega**2 * (rho1 - mu1 / c2**2) / mu2


errors = []
for V in (0.01, 0.02):
    omega = V / (h * contrast)
    errors.append(abs(love_modes(omega)[0][1] / low_q(omega) - 1))
assert errors[0] < 1e-4 and 3.9 < errors[1] / errors[0] < 4.1
omega_low = 2 * pi * frequencies[0]
deficit_law = 0.5 * (low_q(omega_low) * c2 / omega_low)**2
deficit = 1 - omega_low / table[0][0][0] / c2
assert abs(deficit_law / deficit - 1) < 0.06

# Sizes of neglected effects, at 1 GHz unless stated. The stress estimate
# holds the elastic constants fixed; their change with strain is as large
# and can reverse the sign of the shift.
omega = 2 * pi * giga
k_ref = table[2][0][0]
assert abs(extended_k(omega, film, silicon) / k_ref - 1) < 1e-9
stressed = (rho1, mu1 + film_stress, mu1)
k_both = extended_k(omega, stressed, silicon_110)
assert abs(ritz_modes(omega, stressed, silicon_110)[0] / k_both - 1) < 5e-4


def shift_percent(w, top, base):
    return 100 * (extended_k(w, film, silicon) / extended_k(w, top, base) - 1)


stiffer = (rho1, 1.1 * mu1, 1.1 * mu1)
shift_110 = shift_percent(omega, film, silicon_110)
shift_110_low = shift_percent(omega_low, film, silicon_110)
shift_stress = shift_percent(omega, stressed, silicon)
shift_modulus = shift_percent(omega, stiffer, silicon)

# Damping: complex film modulus, complex root by the secant method
mu_lossy = mu1 * (1 - 1j / film_quality)


def lossy_mismatch(k):
    b = cmath.sqrt(rho1 * omega**2 / mu_lossy - k * k)
    q = cmath.sqrt(k * k - (omega / c2)**2)
    return (mu_lossy * b * cmath.sin(b * h) - mu2 * q * cmath.cos(b * h)) * h / mu2


ka, kb = complex(k_ref), k_ref * (1 + 0.005j)
for _ in range(40):
    fa, fb = lossy_mismatch(ka), lossy_mismatch(kb)
    if abs(kb - ka) < 1e-11 * k_ref or fa == fb:
        break
    ka, kb = kb, kb - fb * (kb - ka) / (fb - fa)
assert abs(lossy_mismatch(kb)) < 1e-9
step = 1e-4
slope = (extended_k(omega, (rho1, mu1 * (1 + step), mu1 * (1 + step)), silicon)
         - extended_k(omega, (rho1, mu1 * (1 - step), mu1 * (1 - step)), silicon)
         ) / (2 * step)
assert abs(kb.imag / (-slope / film_quality) - 1) < 1e-2
attenuation_length = 1 / kb.imag

# Finite wafer: frequency at which the half-space decay depth equals it
omega_wafer = math.sqrt(mu2 / (h * wafer * (rho1 - mu1 / c2**2)))
k_wafer = extended_k(omega_wafer, film, silicon, thickness=wafer)
q_wafer = math.sqrt(k_wafer**2 - (omega_wafer / c2)**2)
k_num = ritz_modes(omega_wafer, depth=wafer / h, free_bottom=True)[0]
q_num = math.sqrt(k_num**2 - (omega_wafer / c2)**2)
assert abs(q_num / q_wafer - 1) < 2e-2
back_amplitude = 1 / math.cosh(q_wafer * wafer)

# Rigid-substrate estimate, valid only above its own artificial cutoff
rigid_cutoff = c1 / (4 * h)
rigid_speed = omega / math.sqrt((omega / c1)**2 - (pi / (2 * h))**2)

print(f"film thickness: {h / nano:.0f} nm")
print(f"film Young modulus: {young_film / giga:.1f} GPa")
print(f"film Poisson ratio: {poisson_film:.2f}")
print(f"film shear modulus mu1: {mu1 / giga:.2f} GPa")
print(f"film density: {rho1:.0f} kg/m3")
print(f"silicon C44 (mu2): {mu2 / giga:.0f} GPa")
print(f"silicon density: {rho2:.0f} kg/m3")
print(f"film shear speed c1: {c1:.1f} m/s")
print(f"silicon shear speed c2: {c2:.1f} m/s")
print(f"modulus ratio mu2/mu1: {mu2 / mu1:.1f}")
print("fundamental mode: f GHz | V | beta*h | speed m/s | decay depth um")
for f, modes in zip(frequencies, table):
    k, q, x = modes[0]
    print(f"  {f / giga:.1f} | {2 * pi * f * h * contrast:.4f} | {x:.4f} | "
          f"{2 * pi * f / k:.2f} | {1 / q / micro:.4g}")
for n, (k, q, x) in enumerate(table[-1][1:], start=1):
    print(f"mode {n} at 3 GHz: beta*h {x:.4f}, speed "
          f"{2 * pi * frequencies[-1] / k:.1f} m/s, depth {1 / q / micro:.3f} um")
for n, f_cut in enumerate(cutoffs, start=1):
    print(f"cutoff of mode {n}: {f_cut / giga:.4f} GHz")
print(f"wavelength at 1 GHz: {2 * pi / k_ref / nano:.0f} nm")
print(f"low-frequency depth law at 0.1 GHz: {1 / low_q(omega_low) / micro:.1f} um")
print(f"speed deficit 1-c/c2 at 0.1 GHz, full relation: {deficit:.3e}")
print(f"speed deficit 1-c/c2 at 0.1 GHz, low-f law: {deficit_law:.3e}")
print(f"largest relative speed difference from Ritz: {worst_speed:.1e}")
print(f"largest relative decay difference from Ritz: {worst_decay:.1e}")
print(f"mode 1, 2 GHz, speed difference, 100 film elements: {abs(coarse):.2e}")
print(f"mode 1, 2 GHz, speed difference, 200 film elements: {abs(fine):.2e}")
print(f"guided modes for exchanged media at 1 GHz: {fast_film_count}")
print(f"lowest cutoff with clamped top: {clamped_cutoff / giga:.4f} GHz")
print(f"rigid-substrate cutoff c1/(4h): {rigid_cutoff / giga:.4f} GHz")
print(f"rigid-substrate speed at 1 GHz: {rigid_speed:.1f} m/s")
print(f"silicon in-plane modulus for [110]: {mu2_110 / giga:.0f} GPa")
print(f"speed change for [110] at 1 GHz: {shift_110:.3f} %")
print(f"speed change for [110] at 0.1 GHz: {shift_110_low:.2f} %")
print(f"speed change, {film_stress / mega:.0f} MPa tension, elastic constants held fixed, 1 GHz: {shift_stress:.2f} %")
print(f"speed change, film modulus +10 %, 1 GHz: {shift_modulus:.2f} %")
print(f"assumed film quality factor: {film_quality:.0f}")
print(f"amplitude attenuation length at 1 GHz: {attenuation_length / micro:.1f} um")
print(f"assumed pore diameter: {pore / nano:.0f} nm")
print(f"pore-size parameter (omega d/c1)^2 at 1 GHz: {(omega * pore / c1)**2:.1e}")
print(f"wafer thickness: {wafer / micro:.0f} um")
print(f"frequency where depth law equals wafer: {omega_wafer / (2 * pi) / giga:.4f} GHz")
print(f"back-face/interface amplitude there: {back_amplitude:.3f}")
print("done: every assertion held")
```

Output:

```
film thickness: 500 nm
film Young modulus: 5.0 GPa
film Poisson ratio: 0.25
film shear modulus mu1: 2.00 GPa
film density: 1200 kg/m3
silicon C44 (mu2): 80 GPa
silicon density: 2330 kg/m3
film shear speed c1: 1291.0 m/s
silicon shear speed c2: 5859.6 m/s
modulus ratio mu2/mu1: 40.0
fundamental mode: f GHz | V | beta*h | speed m/s | decay depth um
  0.1 | 0.2374 | 0.2374 | 5857.49 | 348.3
  0.3 | 0.7121 | 0.7119 | 5833.06 | 32.56
  1.0 | 2.3737 | 1.5493 | 1674.11 | 0.278
  2.0 | 4.7473 | 1.5621 | 1363.11 | 0.1115
  3.0 | 7.1210 | 1.5652 | 1321.73 | 0.07197
mode 1 at 3 GHz: beta*h 4.6905, speed 1684.7 m/s, depth 0.093 um
mode 2 at 3 GHz: beta*h 7.1183, speed 5816.3 m/s, depth 2.543 um
cutoff of mode 1: 1.3235 GHz
cutoff of mode 2: 2.6470 GHz
wavelength at 1 GHz: 1674 nm
low-frequency depth law at 0.1 GHz: 355.0 um
speed deficit 1-c/c2 at 0.1 GHz, full relation: 3.583e-04
speed deficit 1-c/c2 at 0.1 GHz, low-f law: 3.451e-04
largest relative speed difference from Ritz: 1.5e-04
largest relative decay difference from Ritz: 8.1e-04
mode 1, 2 GHz, speed difference, 100 film elements: 5.76e-04
mode 1, 2 GHz, speed difference, 200 film elements: 1.46e-04
guided modes for exchanged media at 1 GHz: 0
lowest cutoff with clamped top: 0.6618 GHz
rigid-substrate cutoff c1/(4h): 0.6455 GHz
rigid-substrate speed at 1 GHz: 1690.3 m/s
silicon in-plane modulus for [110]: 51 GPa
speed change for [110] at 1 GHz: -0.260 %
speed change for [110] at 0.1 GHz: -20.15 %
speed change, 50 MPa tension, elastic constants held fixed, 1 GHz: 1.23 %
speed change, film modulus +10 %, 1 GHz: 8.41 %
assumed film quality factor: 100
amplitude attenuation length at 1 GHz: 32.4 um
assumed pore diameter: 2 nm
pore-size parameter (omega d/c1)^2 at 1 GHz: 9.5e-05
wafer thickness: 775 um
frequency where depth law equals wafer: 0.0677 GHz
back-face/interface amplitude there: 0.549
done: every assertion held
```
